# The electron-gas plasmon pole: static screening and Lundqvist's form: a numerical check

```python
"""
Single plasmon pole of the uniform electron gas (Hartree atomic units).

Result under test: if 1/eps(q,omega) has one pole omega_q, the f-sum rule and
the static dielectric function give
    omega_q^2 = omega_p^2 / (1 - 1/eps(q,0)).
With static RPA screening this is compared with Lundqvist's form
    omega_L^2 = omega_p^2 + vF^2 q^2/3 + q^4/4.

Symbols: rs density parameter, kF = vF Fermi wavevector, omega_p plasma
frequency, kTF Thomas-Fermi wavevector, F(x) static Lindhard shape with
x = q/(2 kF), f oscillator-strength share (total 1).
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants

mp.mp.dps = 40
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

rs = 4
kF_mp = mp.cbrt(9 * mp.pi / 4) / rs
wp2_mp = mp.mpf(3) / rs**3            # 4 pi n with n = 3/(4 pi rs^3)
kTF2_mp = 4 * kF_mp / mp.pi
kF, wp2, kTF2 = float(kF_mp), float(wp2_mp), float(kTF2_mp)
wp = math.sqrt(wp2)


def shape(x):
    """Static Lindhard shape F(x)."""
    x = mp.mpf(x)
    if abs(x - 1) < mp.mpf("1e-14"):
        return mp.mpf("0.5")
    return mp.mpf("0.5") + (1 - x**2) / (4 * x) * mp.log(abs((1 + x) / (1 - x)))


def eps_static(s):
    """Static RPA dielectric function at q = s kF."""
    q = s * kF_mp
    return 1 + kTF2_mp / q**2 * shape(mp.mpf(s) / 2)


def pole2(s):
    """Squared pole from static screening and the f-sum rule."""
    return wp2_mp / (1 - 1 / eps_static(s))


def lundqvist2(s):
    q = s * kF_mp
    return wp2_mp + kF_mp**2 * q**2 / 3 + q**4 / 4


# --- f-sum rule: double commutator for two interacting particles on a line
x1, x2, qs = sp.symbols("x1 x2 q", real=True)
psi = sp.Function("psi")(x1, x2)
U = sp.Function("U")(x1, x2)
rho = sp.exp(-sp.I * qs * x1) + sp.exp(-sp.I * qs * x2)
rho_dag = sp.exp(sp.I * qs * x1) + sp.exp(sp.I * qs * x2)


def ham(g):
    return -(sp.diff(g, x1, 2) + sp.diff(g, x2, 2)) / 2 + U * g


def inner_commutator(g):
    return ham(rho_dag * g) - rho_dag * ham(g)


double = rho * inner_commutator(psi) - inner_commutator(rho * psi)
assert sp.simplify(sp.expand(double - 2 * qs**2 * psi)) == 0


# --- static screening by principal-value integration over the Fermi sphere
def eps_static_quadrature(s):
    q = s * kF
    if s < 2:
        val = quad(lambda z: kF**2 - z**2, -kF, kF,
                   weight="cauchy", wvar=-q / 2)[0]
    else:
        val = quad(lambda z: (kF**2 - z**2) / (z + q / 2), -kF, kF)[0]
    chi0 = -4 / (2 * math.pi)**3 * math.pi / q * val
    return 1 - 4 * math.pi / q**2 * chi0


for s in (0.5, 1.5, 3.0):
    assert abs(eps_static_quadrature(s) / float(eps_static(s)) - 1) < 1e-8


# --- full dynamic RPA dielectric function just above the real axis
def slice_integral(a):
    log = math.log(abs((a + kF) / (a - kF)))
    if abs(a) < kF:
        log = log - 1j * math.pi
    return (kF**2 - a**2) * log + 2 * a * kF


def eps_dynamic(q, w):
    diff = slice_integral(w / q - q / 2) - slice_integral(w / q + q / 2)
    return 1 - 4 * math.pi / q**2 * diff / (4 * math.pi**2 * q)


def pair_shares(s):
    """Pair parts of sum f and of omega_p^2 sum f/omega^2, for q < 2 kF."""
    q = s * kF
    edges = (0.0, q * kF - q**2 / 2, q * kF + q**2 / 2)

    def loss(w):
        return -(1 / eps_dynamic(q, w)).imag

    f_sum = inv_sum = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        f_sum += quad(lambda w: w * loss(w), lo, hi,
                      epsabs=0, epsrel=1e-8, limit=400)[0]
        inv_sum += quad(lambda w: loss(w) / w, lo, hi,
                        epsabs=0, epsrel=1e-8, limit=400)[0]
    return 2 * f_sum / (math.pi * wp2), 2 * inv_sum / math.pi


def plasmon(s):
    """RPA plasmon frequency and its f-share."""
    q = s * kF
    edge = q * kF + q**2 / 2
    w = brentq(lambda v: eps_dynamic(q, v).real, edge * (1 + 1e-9),
               edge + 3 * wp, xtol=1e-14)
    h = 1e-4
    slope = (eps_dynamic(q, w + h).real - eps_dynamic(q, w - h).real) / (2 * h)
    return w, 2 * w / (wp2 * slope)


# sharp plasmon plus pairs: both sum rules on the actual spectrum
s_pl = 0.5
w_pl, f_pl = plasmon(s_pl)
f_pair, inv_pair = pair_shares(s_pl)
inv_pl = f_pl * wp2 / w_pl**2
assert abs(f_pl + f_pair - 1) < 1e-5
pole_from_spectrum = math.sqrt(wp2 / (inv_pl + inv_pair))
assert abs(pole_from_spectrum / math.sqrt(pole2(s_pl)) - 1) < 1e-5

# no sharp plasmon: the pairs alone satisfy both rules
s_damped = 1.5
q_d = s_damped * kF
edge_d = q_d * kF + q_d**2 / 2
assert all(eps_dynamic(q_d, w).real > 0
           for w in np.linspace(edge_d * (1 + 1e-9), 20 * edge_d, 2000))
f_damped, inv_damped = pair_shares(s_damped)
assert abs(f_damped - 1) < 1e-5
pole_damped = math.sqrt(wp2 / inv_damped)
assert abs(pole_damped / math.sqrt(pole2(s_damped)) - 1) < 1e-5

# --- long waves: plasmon dispersion and the part played by pairs
s_small = 0.05
q_small = s_small * kF
plasmon_coef = (plasmon(s_small)[0]**2 - wp2) / (kF * q_small)**2
assert abs(plasmon_coef - 3 / 5) < 3e-3
f_a, inv_a = pair_shares(0.02)
f_b, inv_b = pair_shares(0.04)
pair_coef = inv_a * wp2 / (kF * 0.02 * kF)**2
assert abs(pair_coef / (4 / 15) - 1) < 0.02
pair_power = math.log2(f_b / f_a)
assert abs(pair_power - 4) < 0.05

# --- limits of the static-screening pole and of the difference
s0 = mp.mpf("0.001")
q0 = s0 * kF_mp
c2_small = (pole2(s0) - wp2_mp) / (kF_mp * q0)**2
c4_small = (pole2(s0) - wp2_mp - (kF_mp * q0)**2 / 3) / q0**4
assert abs(c2_small - mp.mpf(1) / 3) < 1e-6
assert abs(c4_small - mp.mpf(1) / 36) < 1e-6
s1 = mp.mpf(2000)
q1 = s1 * kF_mp
c4_large = pole2(s1) / q1**4
c2_large = (pole2(s1) - q1**4 / 4) / (kF_mp * q1)**2
gap_large = (lundqvist2(s1) - pole2(s1)) / (kF_mp * q1)**2
assert abs(c4_large - mp.mpf(1) / 4) < 1e-6
assert abs(c2_large + mp.mpf(1) / 5) < 1e-5
assert abs(gap_large - mp.mpf(8) / 15) < 1e-5

# compact form, Thomas-Fermi case, and ordering over a wide range of q
for s in np.geomspace(1e-3, 1e3, 400):
    q = mp.mpf(s) * kF_mp
    compact = wp2_mp + (kF_mp * q)**2 / (3 * shape(mp.mpf(s) / 2))
    assert abs(compact / pole2(s) - 1) < 1e-20
    tf_pole2 = wp2_mp / (1 - 1 / (1 + kTF2_mp / q**2))
    assert abs(tf_pole2 / (wp2_mp + (kF_mp * q)**2 / 3) - 1) < 1e-20
    assert lundqvist2(s) > pole2(s)


# --- largest ratio of the two pole frequencies
def ratio(s):
    return float(mp.sqrt(lundqvist2(s) / pole2(s)))


best = minimize_scalar(lambda s: -ratio(s), bounds=(0.5, 6.0),
                       method="bounded", options={"xatol": 1e-7})
s_max, r_max = best.x, -best.fun
assert all(ratio(s) <= r_max + 1e-9 for s in np.geomspace(0.01, 100, 500))

# --- output
print(f"rs = {rs} bohr")
print(f"kF = vF = {kF:.5f} a.u.")
print(f"omega_p^2 = {wp2:.6f} hartree^2")
print(f"omega_p = {wp:.5f} hartree = {wp * HARTREE_EV:.3f} eV")
print(f"kTF^2 = {kTF2:.5f} bohr^-2")
print("q/kF  eps(q,0)  omega_q(Ha)  omega_L(Ha)  omega_L/omega_q")
for s in (0.25, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 6.0):
    print(f"{s:4.2f}  {float(eps_static(s)):8.4f}  "
          f"{float(mp.sqrt(pole2(s))):9.5f}  "
          f"{float(mp.sqrt(lundqvist2(s))):9.5f}  {ratio(s):8.4f}")
print(f"largest omega_L/omega_q = {r_max:.4f} at q/kF = {s_max:.3f}")
wq2k = float(mp.sqrt(pole2(2)))
wl2k = float(mp.sqrt(lundqvist2(2)))
print(f"q = 2kF: q = {2 * kF:.5f} bohr^-1, F(1) = {float(shape(1)):.3f}")
print(f"q = 2kF: omega_q = {wq2k * HARTREE_EV:.3f} eV")
print(f"q = 2kF: omega_L = {wl2k * HARTREE_EV:.3f} eV")
print(f"q = 2kF: static eps implied by omega_L = "
      f"{1 / (1 - wp2 / wl2k**2):.4f}")
print(f"q = {s_pl} kF: RPA plasmon = {w_pl:.5f} hartree")
print(f"q = {s_pl} kF: f-share plasmon = {f_pl:.5f}, pairs = {f_pair:.5f}")
print(f"q = {s_pl} kF: part of 1-1/eps, plasmon = {inv_pl:.5f}, "
      f"pairs = {inv_pair:.5f}")
print(f"q = {s_pl} kF: pole from full spectrum = "
      f"{pole_from_spectrum:.5f} hartree")
print(f"q = {s_damped} kF (no sharp plasmon): pair f-sum = {f_damped:.5f}")
print(f"q = {s_damped} kF: pole from full spectrum = {pole_damped:.5f} hartree")
print(f"small q, omega_q^2: vF^2 q^2 coefficient = {float(c2_small):.5f}")
print(f"small q, omega_q^2: q^4 coefficient = {float(c4_small):.5f}")
print(f"small q, RPA plasmon^2: vF^2 q^2 coefficient = {plasmon_coef:.4f}")
print(f"small q, pair part of 1-1/eps / (vF q/omega_p)^2 = {pair_coef:.4f}")
print(f"small q, pair f-share grows as q^{pair_power:.3f}")
print(f"large q, omega_q^2: q^4 coefficient = {float(c4_large):.5f}")
print(f"large q, omega_q^2: vF^2 q^2 coefficient = {float(c2_large):.5f}")
print(f"large q, (omega_L^2-omega_q^2)/(vF q)^2 = {float(gap_large):.5f}")
print("every check passed")
```

It prints:

```
rs = 4 bohr
kF = vF = 0.47979 a.u.
omega_p^2 = 0.046875 hartree^2
omega_p = 0.21651 hartree = 5.891 eV
kTF^2 = 0.61089 bohr^-2
q/kF  eps(q,0)  omega_q(Ha)  omega_L(Ha)  omega_L/omega_q
0.25   43.2381    0.21905    0.21916    1.0005
0.50   11.3910    0.22669    0.22830    1.0071
1.00    3.4202    0.25738    0.27890    1.0836
1.50    1.9244    0.31238    0.39203    1.2550
2.00    1.3317    0.43380    0.57402    1.3232
3.00    1.0486    1.00603    1.13089    1.1241
4.00    1.0146    1.80491    1.92897    1.0687
6.00    1.0028    4.10174    4.22515    1.0301
largest omega_L/omega_q = 1.3554 at q/kF = 1.892
q = 2kF: q = 0.95958 bohr^-1, F(1) = 0.500
q = 2kF: omega_q = 11.804 eV
q = 2kF: omega_L = 15.620 eV
q = 2kF: static eps implied by omega_L = 1.1659
q = 0.5 kF: RPA plasmon = 0.23687 hartree
q = 0.5 kF: f-share plasmon = 0.98994, pairs = 0.01006
q = 0.5 kF: part of 1-1/eps, plasmon = 0.82702, pairs = 0.08519
q = 0.5 kF: pole from full spectrum = 0.22669 hartree
q = 1.5 kF (no sharp plasmon): pair f-sum = 1.00000
q = 1.5 kF: pole from full spectrum = 0.31238 hartree
small q, omega_q^2: vF^2 q^2 coefficient = 0.33333
small q, omega_q^2: q^4 coefficient = 0.02778
small q, RPA plasmon^2: vF^2 q^2 coefficient = 0.6008
small q, pair part of 1-1/eps / (vF q/omega_p)^2 = 0.2667
small q, pair f-share grows as q^4.005
large q, omega_q^2: q^4 coefficient = 0.25000
large q, omega_q^2: vF^2 q^2 coefficient = -0.20000
large q, (omega_L^2-omega_q^2)/(vF q)^2 = 0.53333
every check passed
```
